# Ambipolar Diffusion of Oxygen Vacancies and Electrons in an Oxide: a numerical check

```python
# Result under test: vacancies (charge +z, density c) and electrons (density n)
# tied by neutrality n = z*c + B (B = fixed donors minus acceptors) diffuse with
#   D_chem = Dv*Dn*(n + z^2 c) / (n*Dn + z^2 c*Dv)   at zero electric current.
# Dv, Dn: self-diffusion coefficients; f = grad(phi)/V_T, V_T = kT/e;
# K = e/(eps*V_T); screening length lam: 1/lam^2 = K*(z^2 c + n).
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.integrate import solve_ivp
from scipy.constants import e, k, h, m_e, epsilon_0, pi


def d_chem(z, c, n, Dv, Dn):
    return Dv * Dn * (n + z**2 * c) / (n * Dn + z**2 * c * Dv)


# --- Symbolic elimination of the field from the two flux laws ---
z, c, n, Dv, Dn, g, cur = sp.symbols("z c n D_v D_n g i", positive=True)
f = sp.symbols("f", real=True)
Jv = -Dv * (g + z * c * f)
Jn = -Dn * (z * g - n * f)
f_sol = sp.solve(sp.Eq(z * Jv - Jn, cur), f)[0]
S = z**2 * c * Dv + n * Dn
tv = z**2 * c * Dv / S
flux_formula = -d_chem(z, c, n, Dv, Dn) * g + tv * cur / z
assert sp.simplify(Jv.subs(f, f_sol) - flux_formula) == 0
assert sp.simplify(f_sol.subs(cur, 0) - z * (Dn - Dv) * g / S) == 0
harmonic = (n + z**2 * c) / (n / Dv + z**2 * c / Dn)
assert sp.simplify(harmonic - d_chem(z, c, n, Dv, Dn)) == 0
sv, sn = z**2 * c * Dv, n * Dn      # conductivities in units of e^2/kT
wagner = sv * sn / (sv + sn) * (1 / (z**2 * c) + 1 / n)
assert sp.simplify(wagner - d_chem(z, c, n, Dv, Dn)) == 0


# --- Linearized Poisson-Nernst-Planck modes exp(i q x + s t) ---
def modes(z, c, n, Dv, Dn, K, q, f0=0.0):
    M = np.array([
        [Dv * (-q**2 + 1j * q * z * f0 - z**2 * c * K), Dv * z * c * K],
        [Dn * n * K * z, Dn * (-q**2 - 1j * q * f0 - n * K)]])
    s = np.linalg.eigvals(M)
    return s[np.argsort(-s.real)]   # slow mode first


worst_mode = 0.0
for zz, cc, nn, dv, dn in [(2, 1, 2, 1, 7), (2, 1, 0.3, 1, 7),
                           (2, 1, 5, 1, 0.4), (1, 1, 1, 3, 2)]:
    q, f0 = 1.0, 0.7
    slow = modes(zz, cc, nn, dv, dn, 1e6, q, f0)[0]
    total = zz**2 * cc * dv + nn * dn
    drift = -zz * dv * dn * (nn - zz * cc) * f0 / total
    predicted = -q**2 * d_chem(zz, cc, nn, dv, dn) - 1j * q * drift
    worst_mode = max(worst_mode, abs(slow / predicted - 1))
    # drift velocity also from the slope of the transference number
    current = -total * f0
    dc = 1e-5
    t_num = [zz**2 * x * dv / (zz**2 * x * dv + (nn + zz * (x - cc)) * dn)
             for x in (cc - dc, cc + dc)]
    assert abs(current / zz * (t_num[1] - t_num[0]) / (2 * dc) - drift) < 1e-7
assert worst_mode < 1e-4


# --- Nonlinear runs on 0 < x < 1 with closed walls, z = 2 ---
N = 60
dx = 1.0 / N
x = (np.arange(N) + 0.5) * dx
mid = lambda u: 0.5 * (u[1:] + u[:-1])
div = lambda J: np.diff(np.concatenate(([0.0], J, [0.0]))) / dx
dv, dn, lam_test = 1.0, 20.0, 0.005


def run_pnp(B, amp, t_end):
    """Full Poisson-Nernst-Planck run; neutrality is only the initial state."""
    K = 1 / (lam_test**2 * (4 + 2 + B))

    def field(y):
        return -K * dx * np.cumsum(2 * y[:N] + B - y[N:])[:-1]

    def rhs(t, y):
        cv, el, ff = y[:N], y[N:], field(y)
        jv = -dv * (np.diff(cv) / dx + 2 * mid(cv) * ff)
        jn = -dn * (np.diff(el) / dx - mid(el) * ff)
        return np.concatenate((-div(jv), -div(jn)))

    c0 = 1 + amp * np.cos(pi * x)
    sol = solve_ivp(rhs, (0, t_end), np.concatenate((c0, 2 * c0 + B)),
                    method="BDF", rtol=1e-7, atol=1e-9)
    assert sol.success
    y = sol.y[:, -1]
    return y[:N], y[N:], field(y)


# No background: constant D_chem, so a cosine of any amplitude keeps its shape
D0 = d_chem(2, 1, 2, dv, dn)
t0 = 1 / (pi**2 * D0)
c_pnp, n_pnp, f_pnp = run_pnp(0.0, 0.5, t0)
err_cos = np.max(np.abs(c_pnp - 1 - 0.5 * np.exp(-1) * np.cos(pi * x))) / 0.5
f_pred = 2 * (dn - dv) * np.diff(c_pnp) / dx / mid(4 * c_pnp * dv + n_pnp * dn)
err_field = np.max(np.abs(f_pnp - f_pred)) / np.max(np.abs(f_pred))
amp_pnp = 2 * dx * np.sum(c_pnp * np.cos(pi * x))
D_measured = -np.log(amp_pnp / 0.5) / (pi**2 * t0)
assert err_cos < 0.005 and err_field < 0.02
assert abs(D_measured / D0 - 1) < 0.01

# Acceptor background: D_chem depends on c
B_test, amp_test = -1.2, 0.2
D1 = d_chem(2, 1, 2 + B_test, dv, dn)
t1 = 1 / (pi**2 * D1)
c_acc = run_pnp(B_test, amp_test, t1)[0]


def rhs_diffusion(t, u):
    cm = mid(u)
    return div(d_chem(2, cm, 2 * cm + B_test, dv, dn) * np.diff(u) / dx)


c_dif = solve_ivp(rhs_diffusion, (0, t1), 1 + amp_test * np.cos(pi * x),
                  method="BDF", rtol=1e-7, atol=1e-9).y[:, -1]
c_const = 1 + amp_test * np.exp(-1) * np.cos(pi * x)
err_var = np.max(np.abs(c_acc - c_dif)) / amp_test
err_const = np.max(np.abs(c_acc - c_const)) / amp_test
assert err_var < 0.005 and err_var < err_const / 3

# --- Worked example: film in the regime of reduced SrTiO3, rough inputs ---
T, L, cv = 500.0, 500e-7, 1e18            # K, cm, cm^-3
D_pre, E_a, mob = 5e-3, 0.6, 1.0          # cm2/s, eV, cm2/Vs
eps_r, mass, E_bind, gap = 170.0, 4.0, 0.05, 3.2
a_lat, amp = 0.39e-7, 0.10                # cm, relative profile amplitude
VT = k * T / e
diff_v = lambda temp: D_pre * np.exp(-E_a * e / (k * temp))
DV, DN, el = diff_v(T), mob * VT, 2 * cv
DC = d_chem(2, cv, el, DV, DN)
q = pi / L
tau = 1 / (q**2 * DC)
K = e / (eps_r * epsilon_0 * 1e-2 * VT)   # cm
lam = 1 / np.sqrt(K * (4 * cv + el))
s = modes(2, cv, el, DV, DN, K, q)
ratio_screen = -s[0].real / (q**2 * DC)
X = (q * lam)**2
assert abs(ratio_screen - (1 + X) / (1 + 3 * X)) < 2e-5

xs = np.linspace(0, L, 2001)
prof = cv * (1 + amp * np.cos(q * xs))
grad = -cv * amp * q * np.sin(q * xs)
E_int = np.max(np.abs(VT * 2 * (DN - DV) * grad
                      / (4 * prof * DV + 2 * prof * DN)))
hop_arg = 2 * E_int * (a_lat / np.sqrt(2)) / (2 * VT)
charge_fraction = amp * q**2 / (K * 2 * cv)
mob_half = 2 * DV / VT                    # mobility where D_chem = 1.5*Dv
assert abs(d_chem(2, cv, el, DV, mob_half * VT) / (1.5 * DV) - 1) < 1e-12

# Sizes of neglected effects
Nc = 2 * (2 * pi * mass * m_e * k * T / h**2)**1.5 * 1e-6
eta = mp.findroot(lambda y: mp.re(-mp.polylog(1.5, -mp.exp(y))) - el / Nc,
                  mp.log(el / Nc))
theta = float(mp.re(mp.polylog(1.5, -mp.exp(eta))
                    / mp.polylog(0.5, -mp.exp(eta))))
change_deg = (1 + 2 * theta) / 3 - 1
bjerrum = e / (4 * pi * eps_r * epsilon_0 * VT) * 100      # cm
change_dh = -2 * bjerrum / (4 * lam)
beta = 2 / Nc * np.exp(E_bind / VT)       # bound/free vacancy ratio = beta*n


def bound_logs(nn):
    free = nn / (2 + beta * nn)
    return np.log(free) + 2 * np.log(nn), np.log(free * (1 + beta * nn))


lo, hi = bound_logs(el * 0.999), bound_logs(el * 1.001)
change_bind = (hi[0] - lo[0]) / (hi[1] - lo[1]) / 3 - 1
site_fraction = cv / (3 / a_lat**3)
holes = Nc**2 * np.exp(-gap / VT) / el    # same band mass for holes, rough

print("TESTS")
print(f"largest relative error, linear modes: {worst_mode:.1e}")
print(f"test Dn/Dv: {dn/dv:.0f}; test screening length/L: {lam_test}")
print(f"D_chem/Dv formula, no background: {D0:.4f}")
print(f"D_chem/Dv from full simulation:   {D_measured:.4f}")
print(f"profile error / initial amplitude: {100*err_cos:.3f} %")
print(f"internal field error: {100*err_field:.3f} %")
print(f"acceptor run, error with D_chem(c): {100*err_var:.3f} %")
print(f"acceptor run, error with constant D: {100*err_const:.3f} %")
print("EXAMPLE INPUTS (rough)")
print(f"temperature: {T:.0f} K; film thickness: {L*1e7:.0f} nm")
print(f"vacancies: {cv:.1e} cm^-3; electrons: {el:.1e} cm^-3")
print(f"prefactor: {D_pre:.1e} cm2/s; barrier: {E_a} eV")
print(f"electron mobility: {mob} cm2/Vs; permittivity: {eps_r:.0f}")
print(f"density-of-states mass: {mass} m_e; gap: {gap} eV")
print(f"lattice constant: {a_lat*1e7:.2f} nm; amplitude: {100*amp:.0f} %")
print("EXAMPLE RESULTS")
print(f"thermal voltage: {VT:.5f} V")
print(f"Dv: {DV:.3e} cm2/s")
print(f"Dn: {DN:.3e} cm2/s; Dn/Dv: {DN/DV:.2e}")
print(f"D_chem: {DC:.3e} cm2/s; D_chem/Dv: {DC/DV:.5f}")
print(f"vacancy transference number: {4*cv*DV/(4*cv*DV+el*DN):.2e}")
print(f"relaxation time: {tau*1e3:.2f} ms")
print(f"time if Dv were used: {1e3/(q**2*DV):.2f} ms")
print(f"peak internal field: {E_int:.1f} V/cm = {E_int*1e-6:.2e} MV/cm")
print(f"mobility that halves D_chem: {mob_half:.2e} cm2/Vs")
for B in (-1.9e18, 1e19):
    nb = 2 * cv + B
    print(f"B={B:.1e}, n={nb:.1e} cm^-3: D_chem/Dv="
          f"{d_chem(2, cv, nb, DV, DN)/DV:.3f}")
for temp in (300.0, 358.0):
    D_T = d_chem(2, cv, el, diff_v(temp), mob * k * temp / e)
    print(f"{temp:.0f} K: D_chem={D_T:.3e} cm2/s, time={1/(q**2*D_T):.3g} s")
print("NEGLECTED EFFECTS")
print(f"screening length: {lam*1e7:.2f} nm; (q lam)^2: {X:.5f}")
print(f"charge relaxation time: {-1e12/s[1].real:.2f} ps")
print(f"rate change, finite screening, insulating field-free walls: {100*(ratio_screen-1):.3f} %")
print(f"peak net charge / mean vacancy charge, first order: {charge_fraction:.2e}")
print(f"band density of states: {Nc:.2e} cm^-3; n/Nc: {el/Nc:.5f}")
print(f"D_chem change, degeneracy: {100*change_deg:.3f} %")
print(f"Bjerrum length: {bjerrum*1e7:.3f} nm")
print(f"D_chem change, Debye-Hueckel: {100*change_dh:.2f} %")
print(f"binding {E_bind} eV: bound/free vacancies = {beta*el:.4f}")
print(f"D_chem change, binding: {100*change_bind:.2f} %")
print(f"vacant oxygen-site fraction: {site_fraction:.2e}")
print(f"hop field energy / kT: {hop_arg:.2e}")
print(f"hole density: {holes:.1e} cm^-3")
print("all tests passed")
```

It prints:

```
TESTS
largest relative error, linear modes: 5.0e-07
test Dn/Dv: 20; test screening length/L: 0.005
D_chem/Dv formula, no background: 2.7273
D_chem/Dv from full simulation:   2.7255
profile error / initial amplitude: 0.031 %
internal field error: 0.078 %
acceptor run, error with D_chem(c): 0.040 %
acceptor run, error with constant D: 1.338 %
EXAMPLE INPUTS (rough)
temperature: 500 K; film thickness: 500 nm
vacancies: 1.0e+18 cm^-3; electrons: 2.0e+18 cm^-3
prefactor: 5.0e-03 cm2/s; barrier: 0.6 eV
electron mobility: 1.0 cm2/Vs; permittivity: 170
density-of-states mass: 4.0 m_e; gap: 3.2 eV
lattice constant: 0.39 nm; amplitude: 10 %
EXAMPLE RESULTS
thermal voltage: 0.04309 V
Dv: 4.480e-09 cm2/s
Dn: 4.309e-02 cm2/s; Dn/Dv: 9.62e+06
D_chem: 1.344e-08 cm2/s; D_chem/Dv: 3.00000
vacancy transference number: 2.08e-07
relaxation time: 18.85 ms
time if Dv were used: 56.55 ms
peak internal field: 272.1 V/cm = 2.72e-04 MV/cm
mobility that halves D_chem: 2.08e-07 cm2/Vs
B=-1.9e+18, n=1.0e+17 cm^-3: D_chem/Dv=41.000
B=1.0e+19, n=1.2e+19 cm^-3: D_chem/Dv=1.333
300 K: D_chem=1.249e-12 cm2/s, time=203 s
358 K: D_chem=5.365e-11 cm2/s, time=4.72 s
NEGLECTED EFFECTS
screening length: 8.21 nm; (q lam)^2: 0.00266
charge relaxation time: 46.60 ps
rate change, finite screening, insulating field-free walls: -0.528 %
peak net charge / mean vacancy charge, first order: 7.99e-04
band density of states: 4.32e+20 cm^-3; n/Nc: 0.00463
D_chem change, degeneracy: 0.109 %
Bjerrum length: 0.197 nm
D_chem change, Debye-Hueckel: -1.20 %
binding 0.05 eV: bound/free vacancies = 0.0296
D_chem change, binding: -1.87 %
vacant oxygen-site fraction: 1.98e-05
hop field energy / kT: 1.74e-04
hole density: 5.2e-10 cm^-3
all tests passed
```
